# Parallel Conductance of Interface Traps at One Discrete Energy, part 2

A metal–oxide–semiconductor capacitor on n-type material is biased into depletion. Its interface has \(N_t\) traps per area, all at energy \(E_t\). Under an alternating voltage their charge lags, which appears as a conductance. The instrument is connected to the gate, so the trap response must be extracted from the gate reading.

Capacitances, conductances and charges are per area, \(q>0\), and signals vary as \(e^{i\omega t}\). The surface potential \(\psi\) is relative to the bulk and negative in depletion; \(\delta\) marks a small change. A fraction \(f_0\) of the traps is filled in the steady state, \(n_{s0}\) is the surface electron density, \(c_n\) the capture coefficient (cross section times mean thermal speed) and \(e_n\) the emission rate. \(E_F\) is the Fermi level, \(E_C\) the conduction band edge at the surface and \(N_C\) the band's effective density of states. Then

\[
f_0=\frac{1}{1+e^{(E_t-E_F)/kT}},
\qquad
c_n n_{s0}(1-f_0)=e_n f_0,
\]

\[
e_n=c_n N_C\,e^{-(E_C-E_t)/kT}.
\]

The relaxation time is \(\tau=f_0/(c_nn_{s0})\). The slow-signal trap capacitance \(C_{it}\) and the traps' parallel conductance \(G_p\), both defined with respect to \(\delta\psi\), obey

\[
C_{it}=\frac{q^2N_t}{kT}\,f_0(1-f_0),
\qquad
\frac{G_p}{\omega}=C_{it}\,\frac{\omega\tau}{1+\omega^2\tau^2}.
\]

At fixed bias \(G_p/\omega\) peaks at \(C_{it}/2\), where \(\omega\tau=1\), and is symmetric on a logarithmic frequency axis.

With gate voltage \(V_G\), oxide capacitance \(C_{ox}\) and depletion capacitance \(C_D\), the gate charge is \(Q_G=C_{ox}(V_G-\psi)\) apart from constants, and

\[
\delta Q_G=\left(C_D+\frac{C_{it}}{1+i\omega\tau}\right)\delta\psi .
\]

The example is SiO₂ on n-type 4H-SiC at 300 K, with \(kT/q=25.85\) mV, \(\psi=-0.17\) V, \(10^{16}\ \text{cm}^{-3}\) donors, \(N_t=5\times10^{10}\ \text{cm}^{-2}\), traps 0.35 eV below the conduction band, a 50 nm oxide and semiconductor permittivity \(\varepsilon\) (relative value 9.7). It gives \(f_0=0.366\), \(e_n=4.17\times10^5\ \text{s}^{-1}\), \(1/\tau=6.57\times10^5\ \text{s}^{-1}\), and \(C_{it}=71.9\), \(C_D=69.0\) and \(C_{ox}=69.1\) nF/cm². The peak is 35.9 nF/cm² at 105 kHz.

Q: So the instrument reads the oxide in series with the rest.

A: Yes. Write \(K=C_p-iG_p/\omega\) for everything behind the oxide, where \(C_p=C_D+C_{it}/(1+\omega^2\tau^2)\). The minus sign follows from \(i\omega K=G_p+i\omega C_p\). Then \(C_{ox}(\delta V_G-\delta\psi)=K\,\delta\psi\), so \(\delta\psi=C_{ox}\,\delta V_G/(C_{ox}+K)\). The gate sees

\[
M=\frac{\delta Q_G}{\delta V_G}=\frac{C_{ox}K}{C_{ox}+K}=C_m-ig,
\qquad g=\frac{G_m}{\omega},
\]

where \(C_m\) and \(G_m\) are the measured parallel capacitance and conductance. Solving for \(K\) and making the denominator real,

\[
K=\frac{C_{ox}M}{C_{ox}-M}
=\frac{C_{ox}\left(C_{ox}M-|M|^2\right)}{|C_{ox}-M|^2}.
\]

The imaginary part of the numerator is \(-C_{ox}^2g\), and \(|C_{ox}-M|^2=(C_{ox}-C_m)^2+g^2\). Therefore

\[
\frac{G_p}{\omega}=\frac{C_{ox}^2\,g}{(C_{ox}-C_m)^2+g^2}.
\]

Q: Does that correction matter, or is it cosmetic?

A: At \(\omega\tau=1\) the example has \(C_m=42.77\) and \(g=5.431\) nF/cm². With \(C_{ox}=69.06\) nF/cm²,

\[
\frac{G_p}{\omega}=\frac{69.06^2\times5.431}{26.29^2+5.431^2}\ \text{nF/cm}^2=35.9\ \text{nF/cm}^2 .
\]

The correction multiplies the reading by more than six. Those values of \(C_m\) and \(g\) came from a simulation in which the gate was driven with an amplitude of 0.2 mV and the charge balance was solved at each instant, without using the equivalent circuit. At \(\omega\tau=0.3\), 1 and 3, the corrected result agreed with the trap formula to within 0.1%.

Q: Suppose I plot the raw \(G_m/\omega\). It will still have a peak.

A: It will, but with another height and at another frequency. Put \(A=C_{ox}+C_D\) and insert \(K=C_D+C_{it}/(1+i\omega\tau)\) into \(M\):

\[
M=C_{ox}\,\frac{C_D+C_{it}+i\omega\tau C_D}{A+C_{it}+i\omega\tau A}.
\]

The denominator is \((A+C_{it})(1+i\omega\tau_m)\) with \(\tau_m=\tau A/(A+C_{it})\). The limits at low and high frequency are

\[
M_0=\frac{C_{ox}(C_D+C_{it})}{A+C_{it}},
\qquad
M_\infty=\frac{C_{ox}C_D}{A}.
\]

Since \(\tau_mM_\infty=\tau C_{ox}C_D/(A+C_{it})\), the fraction can be written

\[
M=\frac{M_0+i\omega\tau_mM_\infty}{1+i\omega\tau_m}
=M_\infty+\frac{M_0-M_\infty}{1+i\omega\tau_m}.
\]

This has the form of the trap response with new constants, so \(g\) peaks at \(\omega\tau_m=1\) with height \((M_0-M_\infty)/2\). The difference is

\[
M_0-M_\infty
=C_{ox}\,\frac{(C_D+C_{it})A-C_D(A+C_{it})}{A(A+C_{it})}
=\frac{C_{ox}^2C_{it}}{A(A+C_{it})},
\]

where \(A-C_D=C_{ox}\) was used. The raw peak therefore lies at

\[
\omega\tau=1+\frac{C_{it}}{C_{ox}+C_D}=1+\frac{71.9}{138.0}=1.52,
\]

with height 5.9 nF/cm². Doubling it would give 11.8 nF/cm² for a trap capacitance that is 71.9.

Q: Why is the raw peak at a higher frequency? The traps are the same.

A: At fixed gate voltage, electrons entering the traps make \(\psi\) more negative, which reduces further capture. This feedback shortens the relaxation. When \(\psi\) itself is prescribed, as in the definition of \(G_p\), there is no such feedback.

Q: What about resistance in series with the capacitor?

A: It must be removed as well if it matters. A resistance \(R\), for unit area, changes \(M\) into \(M/(1+i\omega RM)\approx M-i\omega RM^2\), which adds about \(\omega RC_m^2\) to \(g\). For a 10 µm layer with mobility 900 cm²/Vs, \(\omega RC_m\) is \(1.9\times10^{-5}\) at the trap peak, while \(g/C_m\) is 0.13. Substrate and contacts are not in this estimate.

Q: In the laboratory I would rather fix the frequency and sweep the bias. Is the maximum again at \(\omega\tau=1\)?

A: In general it is not, because \(C_{it}\) and \(\tau\) both move with bias. The balance \(c_nn_{s0}(1-f_0)=e_nf_0\) gives \(\tau=(1-f_0)/e_n\), with \(e_n\) independent of bias. Let \(h=1-f_0\) and \(b=\omega/e_n\). Then \(\omega\tau=bh\), and

\[
\frac{G_p}{\omega}=\frac{q^2N_t}{kT}\,\frac{b(1-h)h^2}{1+b^2h^2}.
\]

Set the derivative of its logarithm to zero:

\[
\frac2h-\frac1{1-h}-\frac{2b^2h}{1+b^2h^2}=0 .
\]

The first and third terms combine to \(2/[h(1+b^2h^2)]\). Clearing denominators gives \(2(1-h)=h+b^2h^3\), or

\[
b^2h^3+3h-2=0 .
\]

The left side grows steadily with \(h\), so there is one root. Requiring \(bh=1\) as well turns the condition into \(4h=2\), hence \(h=1/2\) and \(b=2\). The bias maximum lies at \(\omega\tau=1\) for that one frequency, \(\omega=2e_n\), and for no other.

Q: And in the example?

A: Hold the frequency at 105 kHz, so that \(b=6.57/4.17=1.58\). The maximum is at \(\psi=-0.160\) V with \(\omega\tau=0.85\), and its height is 38.0 nF/cm². That is 6% above the frequency peak found at \(-0.17\) V, because moving the bias also increased \(C_{it}\).

Q: My larger doubt is the single energy. Real interfaces have traps spread through the gap.

A: Then the factor of one half changes. Let \(D_{it}\) be the number of traps per area and energy, constant over several \(kT\) around the Fermi level, with one capture coefficient for all. A slice \(dE\) contributes the discrete result with \(N_t=D_{it}\,dE\) and \(\tau=f_0/(c_nn_{s0})\). Define \(y=\omega/(c_nn_{s0})\), so that \(\omega\tau=yf_0\):

\[
\frac{G_p}{\omega}=q^2D_{it}\int\frac{f_0(1-f_0)}{kT}\,\frac{yf_0}{1+y^2f_0^2}\,dE .
\]

The Fermi function obeys \(df_0/dE=-f_0(1-f_0)/kT\), and \(f_0\) runs from 1 to 0 as \(E\) rises. Using it as the variable,

\[
\frac{G_p}{\omega}=q^2D_{it}\int_0^1\frac{yf_0}{1+y^2f_0^2}\,df_0
=q^2D_{it}\,\frac{\ln(1+y^2)}{2y}.
\]

The maximum is \(0.402\,q^2D_{it}\) at \(y=1.98\). To obtain \(q^2D_{it}\), the peak is multiplied by 2.49 instead of 2.

Q: Can the shape tell me which case I have?

A: It can help. The continuum curve tends to \(y/2\) at low frequency and to \((\ln y)/y\) at high frequency, so it is not symmetric on a logarithmic axis, whereas the discrete curve is. A distortion alone does not prove a continuum, since a nonuniform surface also changes the shape.

Q: How nonuniform is the surface likely to be?

A: Charges in the oxide sit at random places, so \(\psi\) varies from patch to patch. For a rough estimate, take square patches with a side equal to the depletion width \(W=\varepsilon/C_D=124.5\) nm. Let there be \(10^{11}\ \text{cm}^{-2}\) fixed charges, plus the filled traps, \(0.366\times5\times10^{10}\ \text{cm}^{-2}\), together \(N=1.18\times10^{11}\ \text{cm}^{-2}\). A patch holds \(NW^2\) charges on average, with a random spread of \(\sqrt{NW^2}\). Divided by the area \(W^2\), this is a density spread of \(\sqrt N/W\), and the potential spread is

\[
\sigma_\psi=\frac{q\sqrt N/W}{C_{ox}+C_D}
=\frac{4.4\times10^{-9}\ \text{C/cm}^2}{1.38\times10^{-7}\ \text{F/cm}^2}
=32\ \text{mV},
\]

which is slightly larger than \(kT/q\). This treats the trapped charge as frozen. In the steady state the traps hold more electrons where \(\psi\) is higher, which opposes the variation and adds \(C_{it}\) to the denominator. The spread would then be about 21 mV, slightly below \(kT/q\). Both figures also treat each patch as isolated. Its field in fact spreads into neighbouring patches, which can roughly halve the frozen value. A trap, however, feels the local potential, which varies more than the average over a patch. I use 32 mV below as an illustrative value.

Q: Then your neat peak is in trouble.

A: It changes noticeably. Averaging \(G_p/\omega\) over a Gaussian spread of 32 mV lowers the peak from 35.9 to 26.5 nF/cm², by 26%, and moves it from 105 to about 120 kHz. This average gives every patch the same \(\delta\psi\). If each patch is instead driven through its own oxide, and the oxide is removed from the summed reading, the peak is 25.2 nF/cm² at 116 kHz. The lowering has two main causes.

First, the average \(C_{it}\) falls to 57.2 nF/cm². The nominal \(f_0(1-f_0)=0.232\) is already near its limit of 0.25, so shifts of \(\psi\) can raise it little and can lower it a great deal. Second, the patches peak at different frequencies. Each contributes at most half of its own \(C_{it}\), so the averaged peak cannot exceed half the mean \(C_{it}\). Here it is 0.464 of the mean.

Q: Power devices run hot. Does the peak stay within reach of the instrument?

A: Keep \(\psi\), the trap depth and the cross section fixed and raise the temperature to 450 K. The peak moves to 14 MHz, and \(C_{it}\) falls to 6.0 nF/cm². From \(\tau=(1-f_0)/e_n\), the shift in frequency comes mainly from emission. The product of \(N_C\propto T^{3/2}\) and the thermal speed \(\propto T^{1/2}\) grows by 2.25, and the exponential by about 91, so \(e_n\) grows about 205 times. The capacitance falls because \(f_0\) drops to 0.03: the Fermi level has moved well below the trap. A bias closer to flat band would restore a larger \(C_{it}\), but it would not bring the peak down in frequency. Since \(1/\tau=e_n/(1-f_0)\) is never smaller than \(e_n\), the peak stays above 13.6 MHz at every bias. An instrument limited to a few MHz would miss it and record only its low-frequency side.

Q: Which other neglected effects have you sized?

A: Three concern the electrons. The anisotropic mass raises the mean thermal speed by 1.5% over the value used. Degeneracy in the bulk is a correction of order \(2\times10^{-4}\). For donors 0.10 eV deep, about 95% are ionized in the bulk. At fixed \(\psi\) this lowers \(n_{s0}\) by nearly 5%. Since \(\delta f_0=f_0(1-f_0)\,\delta n_{s0}/n_{s0}\approx-0.011\), it lengthens \(\tau=(1-f_0)/e_n\) by about 2%.

The fields are small: 0.023 MV/cm in the semiconductor and 0.096 MV/cm in the oxide, against breakdown fields of very roughly 2 to 3 and 10 MV/cm. A field far below breakdown can still affect emission. If the empty trap is positively charged, the semiconductor field could lower its emission barrier by roughly 40 meV, which is more than \(kT\). The rates in the example are therefore better suited to a trap that is neutral when empty. Tunnelling through the whole oxide, for a rectangular barrier of 2.7 eV and a mass of 0.42 electron masses, has a probability factor near \(10^{-237}\). This says nothing about traps lying a short way inside the oxide, which electrons can reach by a much shorter path.

Q: Then how close is the example to a real SiO₂/4H-SiC interface?

A: The doping and oxide thickness are of a usual order. The charge densities are illustrative, and real ones can be higher. The single level is an idealization. As far as I am sure of the real case, the traps there are spread in energy, become denser towards the conduction band, and include some inside the oxide with a wide range of response times. If a uniform continuum were read with the factor 2, \(q^2D_{it}\) would come out 20% too low, since \(2\times0.402=0.80\). With a potential spread of 32 mV, doubling the peak gives 53 nF/cm², which is 7% below the mean \(C_{it}\) and 26% below that of a uniform surface. I have no comparable estimate for the oxide traps.

Q: When, then, may I double the peak and call it the trap capacitance?

A: When the frequency is swept at fixed bias, the oxide and series resistance have been removed, the signal at the surface is well below \(kT/q\), one level dominates, and the surface potential varies by much less than \(kT/q\). The result is then \(C_{it}\) at that bias. To obtain \(N_t\) you must still divide by \(q^2f_0(1-f_0)/kT\), and for that you need the occupancy. The numerical output below lists the values for the example.

## Numbers as computed

```
temperature 300 K, kT/q 25.852 mV
donors 1.0e+16 cm^-3, traps 5.0e+10 cm^-2
trap depth 0.35 eV, cross section 1e-15 cm^2
surface potential -0.17 V, oxide 50 nm
relative permittivity: SiC 9.7, oxide 3.9
masses (0.58, 0.31, 0.33) m_e, valleys 3, mean mass 0.390 m_e
band density of states 1.834e+19 cm^-3
mean thermal speed 1.723e+07 cm/s
surface electron density 1.394e+13 cm^-3
E_C - E_F at surface 0.3643 eV
trap occupancy f0 0.3655
capture rate 2.4011e+05 1/s, emission rate 4.1676e+05 1/s
relaxation time 1.5224 us
peak frequency 104.54 kHz, omega 6.5686e+05 rad/s
trap capacitance Cit 71.866 nF/cm^2
half of Cit 35.933 nF/cm^2
simulated peak 35.933 nF/cm^2 at omega*tau 1.0000
largest relative error, simulation vs formula 1.3e-06
simulated Gp/omega at omega*tau 0.1: 7.115 nF/cm^2
simulated Gp/omega at omega*tau 1: 35.933 nF/cm^2
simulated Gp/omega at omega*tau 10: 7.115 nF/cm^2
oxide capacitance 69.063 nF/cm^2
depletion capacitance 68.982 nF/cm^2
at omega*tau=1: measured C 42.769 nF/cm^2
at omega*tau=1: measured G/omega 5.431 nF/cm^2
after oxide removal 35.933 nF/cm^2
raw peak: omega*tau 1.521, height 5.915 nF/cm^2
continuum peak: 0.4024 q^2 Dit at x 1.980
bias sweep maximum: psi -0.1597 V, omega*tau 0.848
bias sweep maximum height 37.993 nF/cm^2
fixed charge 1e+11 cm^-2, patch size 124.5 nm
potential fluctuation 32.1 mV rms
fluctuations: mean Cit 57.203 nF/cm^2
fluctuations: peak 26.531 nF/cm^2, peak/mean Cit 0.464
fluctuations: peak frequency 119.8 kHz
surface amplitude 10 mV: Gp/omega over Cit/2 at omega*tau=1 0.9932
surface amplitude 25 mV: Gp/omega over Cit/2 at omega*tau=1 0.9551
450 K, same psi: f0 0.0299, Cit 5.987 nF/cm^2
450 K, same psi: peak frequency 14.03 MHz
anisotropic / isotropic mean speed 1.0152
ionized donors in bulk 0.953 (donor depth 0.10 eV)
bulk degeneracy correction 1.9e-04
log10(hole emission rate * tau) -43.2 (gap 3.26 eV)
layer 10 um, mobility 900 cm^2/Vs: omega*R*C 1.9e-05
omega * dielectric relaxation time 3.9e-07
oxide barrier 2.7 eV, mass 0.42 m_e: log10 tunnelling -237
field: semiconductor 0.0232, oxide 0.0956 MV/cm
```
